# Dose Saturation During Plasma Doping Under a Growing Dopant Film: a program that tests the result

```python
# Result under test: dopant ions of flux F strike silicon while a film grows at
# speed g. Stopping depths from the moving surface are Gaussian (mean Rp,
# straggle sigma), and the film stops ions as silicon does. The directly
# implanted silicon dose saturates at
#   D_inf = (F/g) * [Rp*Phi(a) + sigma*phi(a)],  a = Rp/sigma,
# which is close to F*Rp/g when a is not small. phi and Phi are the standard
# normal density and distribution. Negative depths count as reflected ions.
# Internal units: nm, s, eV. 1 nm^-2 = 1e14 cm^-2 and 1 nm^-3 = 1e21 cm^-3.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtr
from scipy.stats import gamma

rng = np.random.default_rng(12345)
N_IONS = 1_000_000


def phi(u):
    return np.exp(-0.5 * u * u) / np.sqrt(2 * np.pi)


def loss(u):
    """Mean excess of a standard normal variable above u."""
    return phi(u) - u * ndtr(-u)


def reach(h, rp, sig):
    """Probability that an ion stops deeper than h."""
    return ndtr((rp - h) / sig)


def dose_formula(t, flux, g, rp, sig):
    return flux * sig / g * (loss(-rp / sig) - loss((g * t - rp) / sig))


def integral(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-12, epsrel=1e-10, limit=200)[0]


def simulate(t_end, flux, g, rp, sig):
    """Ion-by-ion count: dose, its standard error, depths below interface."""
    arrival = rng.uniform(0, t_end, N_IONS)
    depth = rng.normal(rp, sig, N_IONS)
    film = g * arrival
    inside = (depth > film) & (depth > 0)
    p = inside.mean()
    scale = flux * t_end
    error = scale * np.sqrt(p * (1 - p) / N_IONS)
    return scale * p, error, (depth - film)[inside]


# Example inputs: rough typical values for boron plasma doping near 1 keV
current_uA_cm2 = 20.0
growth = 0.1
Rp, sigma = 5.0, 3.0
energy = 1000.0
flux = current_uA_cm2 * 1e-2 / const.e * 1e-18   # ions per nm^2 per s
a = Rp / sigma
h_max = Rp + 12 * sigma
simple = flux * Rp / growth
D_inf = flux / growth * (Rp * ndtr(a) + sigma * phi(a))
delta = phi(a) / a - ndtr(-a)

# Saturation and time dependence against ion-by-ion simulation
cases = [(300, growth, Rp, sigma), (50, growth, Rp, sigma),
         (20, growth, Rp, sigma), (600, growth / 2, Rp, sigma),
         (400, growth, 2 * Rp, sigma), (300, growth, Rp, Rp)]
for t_end, g, rp, sig in cases:
    counted, error, _ = simulate(t_end, flux, g, rp, sig)
    assert abs(counted - dose_formula(t_end, flux, g, rp, sig)) < 5 * error
D_sim, err_sim, _ = simulate(300, flux, growth, Rp, sigma)
assert abs(D_sim - D_inf) < 5 * err_sim
# Without growth the dose keeps rising in proportion to time
for t_end in (100, 1000):
    counted, error, _ = simulate(t_end, flux, 0.0, Rp, sigma)
    assert abs(counted - flux * t_end * ndtr(a)) < 5 * error

# Correction: direct integral over the negative tail, sign, bound and decrease
previous = np.inf
for ratio in np.linspace(0.5, 4, 15):
    tail = integral(lambda y: y * phi(y + ratio), 0, 12) / ratio
    assert abs(tail - (phi(ratio) / ratio - ndtr(-ratio))) < 1e-10
    assert 0 < tail < phi(ratio) / ratio**3 and tail < previous
    previous = tail

# Flux counted as retained ions: mean depth of ions that stay in the target
sample = rng.normal(Rp, sigma, N_IONS)
kept = sample[sample > 0]
retained_factor = 1 + phi(a) / (a * ndtr(a))
assert abs(kept.mean() - Rp * retained_factor) < 5 * kept.std() / len(kept)**0.5

# A skewed non-negative range distribution of equal mean gives F*Rp/g exactly
skewed = gamma(a**2, scale=sigma**2 / Rp)
D_skewed = flux / growth * integral(skewed.sf, 0, 100)
assert abs(D_skewed / simple - 1) < 1e-7


# Depth profile in silicon against the simulated histogram
def profile(z, t):
    return flux / growth * (reach(z, Rp, sigma)
                            - reach(z + growth * t, Rp, sigma))


for t_end in (50, 300):
    _, _, buried = simulate(t_end, flux, growth, Rp, sigma)
    edges = np.arange(0, 13.0)
    counts = np.histogram(buried, edges)[0]
    for lo, hi, n in zip(edges[:-1], edges[1:], counts):
        expected = integral(lambda z: profile(z, t_end), lo, hi)
        expected *= N_IONS / (flux * t_end)
        assert abs(n - expected) < 5 * np.sqrt(expected)
    total = integral(lambda z: profile(z, t_end), 0, h_max)
    formula = dose_formula(t_end, flux, growth, Rp, sigma)
    assert abs(total / formula - 1) < 1e-7

t_99 = brentq(lambda t: dose_formula(t, flux, growth, Rp, sigma)
              - 0.99 * D_inf, 1, 300)

# Unequal stopping: slow an ion through film, then find its range in silicon
stop_ratio = 1.3   # trial value only; a dense boron film is nearer 2


def stopping(E):
    return 100 + 2 * np.sqrt(np.maximum(E, 0))   # eV/nm, test law only


full_range = integral(lambda E: 1 / stopping(E), 0, energy)
for film in (1.0, 2.0, 4.0):
    path = solve_ivp(lambda x, E: -stop_ratio * stopping(E), (0, film),
                     [energy], rtol=1e-10, atol=1e-10)
    rest = integral(lambda E: 1 / stopping(E), 0, path.y[0, -1])
    assert abs(rest - (full_range - stop_ratio * film)) < 1e-6
D_stop = flux / growth * integral(
    lambda h: reach(stop_ratio * h, Rp, sigma), 0, h_max)
assert abs(D_stop * stop_ratio / D_inf - 1) < 1e-7

# Ion-fed film growth: late speed equals g, early speed is lower
mass_B, mass_H = 10.81, 1.008
film_density = 2.3                               # g/cm^3, rough
n_film = film_density * 1e3 / (mass_B * const.atomic_mass) * 1e-27
fed = flux / n_film
D_fed = flux * integral(lambda h: reach(h, Rp, sigma)
                        / (growth - fed * reach(h, Rp, sigma)), 0, h_max)


def fed_rates(t, y):
    p = reach(y[0], Rp, sigma)
    return [growth - fed * p, flux * p]


run = solve_ivp(fed_rates, (0, 400), [0, 0], rtol=1e-9, atol=1e-9,
                max_step=2)
assert abs(run.y[1, -1] / D_fed - 1) < 1e-6

# Recoil mixing by short isotropic jumps of film atoms across the interface.
# This leaves out energetic forward recoils, which travel nanometres and can
# raise the recoil dose to about 1 to 2 times the directly implanted dose.
damage_fraction, E_disp, jump = 0.6, 20.0, 0.5   # rough; eV and nm
displaced = 0.8 * damage_fraction * energy / (2 * E_disp)
D_mix = flux / growth * displaced * jump / 4
for centre, width in ((3.0, 2.0), (6.0, 1.0)):
    site = np.abs(rng.normal(centre, width, N_IONS))
    film = rng.uniform(0, 20, N_IONS)
    landing = site + jump * rng.uniform(-1, 1, N_IONS)
    p = np.mean((site < film) & (landing > film))
    error = 20 * np.sqrt(p / N_IONS)
    assert abs(20 * p - jump / 4) < 5 * error

# Molecular ions and spread energies, if range and straggle ~ energy (trial law).
# Boron range in silicon grows more slowly, roughly as energy^0.75. The B2H5+
# loss then vanishes, and the even energy spread lowers the dose from the ions
# alone by about 43 %. Fast boron neutrals made by charge exchange in the sheath
# are left out here and can offset that fall or more.
share = mass_B / (2 * mass_B + 5 * mass_H)
D_mol = 2 * flux / growth * integral(
    lambda h: reach(h, share * Rp, share * sigma), 0, h_max)
assert abs(D_mol / D_inf - 2 * share) < 1e-6
fractions = (np.arange(200) + 0.5) / 200
D_spread = flux / growth * np.mean(
    [integral(lambda h: reach(h, f * Rp, f * sigma), 0,
              f * h_max) for f in fractions])
assert abs(D_spread / D_inf - 0.5) < 1e-6

# Chemical concentration against silicon density and rough solubility
a_Si = const.physical_constants["lattice parameter of silicon"][0] * 1e9
n_Si = 8 / a_Si**3
C_top = flux / growth * ndtr(a)
C_sol = 0.2                                      # nm^-3, rough
z_sol = brentq(lambda z: flux / growth * reach(z, Rp, sigma) - C_sol, 0, 30)
D_sol = C_sol * z_sol + integral(
    lambda z: flux / growth * reach(z, Rp, sigma), z_sol, h_max)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Ion current density", current_uA_cm2, "uA/cm2")
show("Ion energy", energy, "eV")
show("Projected range Rp", Rp, "nm")
show("Straggle sigma", sigma, "nm")
show("Film growth speed g", growth, "nm/s")
show("Ion flux F", flux * 1e14, "cm^-2 s^-1")
show("Ratio a = Rp/sigma", a)
show("F/g", flux / growth * 1e21, "cm^-3")
show("Simple estimate F*Rp/g", simple * 1e14, "cm^-2")
show("Saturation dose, formula", D_inf * 1e14, "cm^-2")
show("Saturation dose, formula", D_inf * 1e18, "m^-2")
show("Dose at 300 s, simulation", D_sim * 1e14, "cm^-2")
show("Simulation standard error", err_sim * 1e14, "cm^-2", ".2g")
show("Correction delta", 100 * delta, "%", ".3g")
show("Bound phi(a)/a^3", 100 * phi(a) / a**3, "%", ".3g")
show("Excess if F counts retained ions", 100 * (retained_factor - 1),
     "%", ".3g")
for r in (1.0, 1.5, 2.0, 3.0):
    show(f"delta at a = {r}", 100 * (phi(r) / r - ndtr(-r)), "%", ".3g")
show("Skewed (gamma) ranges, dose", D_skewed * 1e14, "cm^-2")
show("Time Rp/g", Rp / growth, "s")
for t in (10, 30, 50, 100, 150):
    d = dose_formula(t, flux, growth, Rp, sigma)
    print(f"t = {t} s: incident {flux*t*1e14:.3e} cm^-2, "
          f"in silicon {d*1e14:.3e} cm^-2, {100*d/D_inf:.1f} % of limit")
show("Missing dose at Rp/g", flux * sigma / growth
     / np.sqrt(2 * np.pi) * 1e14, "cm^-2")
show("Time to 99 % of limit", t_99, "s", ".1f")
show("Film thickness at that time", growth * t_99, "nm", ".2f")
for z in (0, 5, 10):
    show(f"Limiting concentration at z = {z} nm",
         flux / growth * reach(z, Rp, sigma) * 1e21, "cm^-3", ".3g")
show("Top concentration / silicon atomic density", C_top / n_Si, "", ".3g")
show("Rough boron solubility", C_sol * 1e21, "cm^-3")
show("Depth where profile meets solubility", z_sol, "nm", ".3g")
show("Dose below solubility, no diffusion", D_sol * 1e14, "cm^-2", ".3g")
show("Film/silicon stopping ratio tried", stop_ratio)
show("Dose change, stopping ratio", 100 * (D_stop / D_inf - 1), "%", ".3g")
show("Rough film mass density", film_density, "g/cm3")
show("Film atomic density", n_film * 1e21, "cm^-3", ".3g")
show("Ion share of late growth F*Omega/g", fed / growth, "", ".3g")
show("Dose change, ion-fed growth", 100 * (D_fed / D_inf - 1), "%", ".3g")
show("Damage energy fraction (rough)", damage_fraction)
show("Displacement energy (rough)", E_disp, "eV")
show("Recoil jump length (rough)", jump, "nm")
show("Displaced atoms per ion", displaced, "", ".3g")
show("Recoil dose, short jumps only", D_mix * 1e14, "cm^-2", ".3g")
show("Short-jump recoil / implanted dose", 100 * D_mix / D_inf, "%", ".3g")
show("Energy share of each B in B2H5+", share, "", ".3g")
show("Dose change, all ions B2H5+, if range ~ energy", 100 * (D_mol / D_inf - 1), "%", ".3g")
show("Dose change, energies even from 0 to full, if range ~ energy",
     100 * (D_spread / D_inf - 1), "%", ".3g")
print("checks complete")
```

Running it gives:

```
Ion current density: 20 uA/cm2
Ion energy: 1000 eV
Projected range Rp: 5 nm
Straggle sigma: 3 nm
Film growth speed g: 0.1 nm/s
Ion flux F: 1.248e+14 cm^-2 s^-1
Ratio a = Rp/sigma: 1.667
F/g: 1.248e+22 cm^-3
Simple estimate F*Rp/g: 6.242e+15 cm^-2
Saturation dose, formula: 6.316e+15 cm^-2
Saturation dose, formula: 6.316e+19 m^-2
Dose at 300 s, simulation: 6.302e+15 cm^-2
Simulation standard error: 1.4e+13 cm^-2
Correction delta: 1.19 %
Bound phi(a)/a^3: 2.15 %
Excess if F counts retained ions: 6.27 %
delta at a = 1.0: 8.33 %
delta at a = 1.5: 1.95 %
delta at a = 2.0: 0.425 %
delta at a = 3.0: 0.0127 %
Skewed (gamma) ranges, dose: 6.242e+15 cm^-2
Time Rp/g: 50 s
t = 10 s: incident 1.248e+15 cm^-2, in silicon 1.164e+15 cm^-2, 18.4 % of limit
t = 30 s: incident 3.745e+15 cm^-2, in silicon 3.253e+15 cm^-2, 51.5 % of limit
t = 50 s: incident 6.242e+15 cm^-2, in silicon 4.822e+15 cm^-2, 76.3 % of limit
t = 100 s: incident 1.248e+16 cm^-2, in silicon 6.242e+15 cm^-2, 98.8 % of limit
t = 150 s: incident 1.872e+16 cm^-2, in silicon 6.315e+15 cm^-2, 100.0 % of limit
Missing dose at Rp/g: 1.494e+15 cm^-2
Time to 99 % of limit: 102.0 s
Film thickness at that time: 10.20 nm
Limiting concentration at z = 0 nm: 1.19e+22 cm^-3
Limiting concentration at z = 5 nm: 6.24e+21 cm^-3
Limiting concentration at z = 10 nm: 5.97e+20 cm^-3
Top concentration / silicon atomic density: 0.238
Rough boron solubility: 2e+20 cm^-3
Depth where profile meets solubility: 11.4 nm
Dose below solubility, no diffusion: 2.5e+14 cm^-2
Film/silicon stopping ratio tried: 1.3
Dose change, stopping ratio: -23.1 %
Rough film mass density: 2.3 g/cm3
Film atomic density: 1.28e+23 cm^-3
Ion share of late growth F*Omega/g: 0.0974
Dose change, ion-fed growth: 7.13 %
Damage energy fraction (rough): 0.6
Displacement energy (rough): 20 eV
Recoil jump length (rough): 0.5 nm
Displaced atoms per ion: 12
Recoil dose, short jumps only: 1.87e+15 cm^-2
Short-jump recoil / implanted dose: 29.6 %
Energy share of each B in B2H5+: 0.405
Dose change, all ions B2H5+, if range ~ energy: -18.9 %
Dose change, energies even from 0 to full, if range ~ energy: -50 %
checks complete
```
